# Suppression of f-type scattering by valley splitting in tensile silicon: test program

```python
"""f-type intervalley scattering out of the two lower Delta valleys of
tensile silicon, whose four partner valleys are raised by a splitting S.
Result under test, for one phonon of energy hw, with x = hw/kT, d = S/kT
and F(z) = z K1(z):
  <W>_S / <W>_0 = exp(-d/2) [F(|d-x|/2) + F((d+x)/2)] / (2 F(x/2)),
where <W> is the golden-rule rate averaged over a Maxwell distribution.
The rate functions work in SI units; a mode is the pair
(phonon energy in J, deformation-potential coupling in J/m)."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k1, expit

HBAR, KB, EV = const.hbar, const.k, const.e
MEV = 1e-3 * EV
COUPLING = 1e8 * EV * 100.0            # 1e8 eV/cm in J/m
M_LONG, M_TRANS = 0.92, 0.19           # in electron masses
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
DENSITY = 2330.0                       # kg/m^3
F_MODES = [(19 * MEV, 0.3 * COUPLING), (47 * MEV, 2.0 * COUPLING),
           (59 * MEV, 2.0 * COUPLING)]
G_MODES = [(12 * MEV, 0.5 * COUPLING), (18.5 * MEV, 0.8 * COUPLING),
           (62 * MEV, 11.0 * COUPLING)]
T0, SPLIT = 300.0, 0.2 * EV
DOS_FACTOR = (2 * M_DOS * const.m_e) ** 1.5 / (4 * np.pi**2 * HBAR**3)


def dos(energy, alpha=0.0):
    """States per energy and volume, one spin, one valley; alpha in 1/J."""
    e = max(energy, 0.0)
    return DOS_FACTOR * np.sqrt(e * (1 + alpha * e)) * (1 + 2 * alpha * e)


def bose(hw, temp):
    return 1 / np.expm1(hw / (KB * temp))


def branch_rate(energy, mode, split, sign, temp, valleys=4, alpha=0.0):
    """Golden-rule rate; sign=+1 is absorption, sign=-1 is emission."""
    hw, coupling = mode
    quanta = bose(hw, temp) + (sign < 0)
    strength = np.pi * coupling**2 * valleys * HBAR / (DENSITY * hw)
    return strength * quanta * dos(energy + sign * hw - split, alpha)


def integrate_energy(func, start, kte):
    """Integral of func(E) from start upward, using E = start + kte s^2."""
    return quad(lambda s: func(start + kte * s * s) * 2 * s * kte,
                0, 7.5, epsabs=0, epsrel=1e-9, limit=200)[0]


def average(split, modes=F_MODES, temp=T0, temp_el=None, valleys=4,
            alpha=0.0, power=0, fermi=None):
    """Quadrature average; rows are modes, columns absorption, emission."""
    kte = KB * (temp_el or temp)

    def filled(e):
        if fermi is None:
            return np.exp(-e / kte)
        return expit((fermi - e) / kte)

    def weight(e):
        return dos(e, alpha) * (e / kte) ** power * filled(e)

    norm = integrate_energy(weight, 0.0, kte)
    table = []
    for mode in modes:
        row = []
        for sign in (1, -1):
            def integrand(e):
                free = 1.0
                if fermi is not None:
                    free = 1 - filled(e + sign * mode[0])
                return weight(e) * free * branch_rate(
                    e, mode, split, sign, temp, valleys, alpha)
            start = max(0.0, split - sign * mode[0])
            row.append(integrate_energy(integrand, start, kte) / norm)
        table.append(row)
    return np.array(table)


def bessel_f(z):
    return 1.0 if z < 1e-9 else z * k1(z)


def closed_average(mode, split, temp=T0, valleys=4):
    """Derived closed form, absorption and emission separately."""
    hw, coupling = mode
    kt = KB * temp
    x, d = hw / kt, split / kt
    front = np.pi * coupling**2 * valleys * HBAR / (DENSITY * hw)
    front *= DOS_FACTOR * np.sqrt(kt) * 2 / np.sqrt(np.pi)
    front *= np.exp(-d / 2) / (2 * np.sinh(x / 2))
    return front * np.array([bessel_f(abs(d - x) / 2),
                             bessel_f((d + x) / 2)])


def mode_ratio(hw, split, temp=T0):
    x, d = hw / (KB * temp), split / (KB * temp)
    top = bessel_f(abs(d - x) / 2) + bessel_f((d + x) / 2)
    return np.exp(-d / 2) * top / (2 * bessel_f(x / 2))


def large_split_ratio(hw, split, temp=T0):
    x, d = hw / (KB * temp), split / (KB * temp)
    top = (np.sqrt(np.pi * (d - x) / 4) * np.exp(x / 2)
           + np.sqrt(np.pi * (d + x) / 4) * np.exp(-x / 2))
    return np.exp(-d) * top / (2 * bessel_f(x / 2))


def total_ratio(split, **options):
    return average(split, **options).sum() / average(0.0, **options).sum()


# Strain: minimize elastic energy over the free out-of-plane strain.
C11, C12, XI_U = 166.0, 64.0, 9.0      # GPa, GPa, eV
strain = SPLIT / EV / (XI_U * (1 + 2 * C12 / C11))


def elastic_energy(scaled_zz):
    a, z = 1.0, scaled_zz              # strains in units of in-plane strain
    return C11 * (2 * a * a + z * z) / 2 + C12 * (a * a + 2 * a * z)


e_zz = strain * minimize_scalar(elastic_energy).x
tensor = np.diag([strain, strain, e_zz])
axes = np.vstack([np.eye(3), -np.eye(3)])
shifts = np.array([XI_U * n @ tensor @ n for n in axes])
partners = np.abs(axes @ axes[2]) < 0.5
assert partners.sum() == 4
assert np.allclose(shifts[partners] - shifts[2], SPLIT / EV, rtol=1e-5)

# Phonon factors N and N+1 from a numerically diagonalized oscillator.
step, grid = 0.2, np.arange(-60, 61) * 0.2
gap = np.subtract.outer(np.arange(121), np.arange(121))
safe = np.where(gap == 0, 1, gap)
kinetic = np.where(gap == 0, np.pi**2 / 6, (-1.0) ** gap / safe**2) / step**2
_, vectors = np.linalg.eigh(kinetic + np.diag(grid**2 / 2))
position = vectors.T @ (grid[:, None] * vectors)
x_test = F_MODES[1][0] / (KB * T0)
levels = np.arange(30)
prob = np.exp(-x_test * levels) * (1 - np.exp(-x_test))
up = 2 * np.sum(prob * position[levels + 1, levels] ** 2)
down = 2 * np.sum(prob[1:] * position[levels[1:] - 1, levels[1:]] ** 2)
assert abs(up - bose(F_MODES[1][0], T0) - 1) < 1e-6
assert abs(down - bose(F_MODES[1][0], T0)) < 1e-6

# Golden rule by counting k states of an anisotropic valley in a box.
low, high = 0.08 * EV, 0.12 * EV
k_long = np.sqrt(2 * M_LONG * const.m_e * high) / HBAR
dk = k_long / 200
k_l = (np.arange(201) + 0.5) * dk
k_t = (np.arange(93) + 0.5) * dk
e_l = (HBAR * k_l) ** 2 / (2 * M_LONG * const.m_e)
e_t = (HBAR * k_t) ** 2 / (2 * M_TRANS * const.m_e)
energies = e_l[:, None, None] + e_t[None, :, None] + e_t[None, None, :]
count = 8 * np.sum((energies > low) & (energies < high))
volume = (2 * np.pi / dk) ** 3
hw_t, coupling_t = F_MODES[1]
matrix_sq = (HBAR**2 * coupling_t**2 * bose(hw_t, T0)
             / (2 * DENSITY * volume * hw_t))
counted = 4 * 2 * np.pi / HBAR * matrix_sq * count / (high - low)
offset = SPLIT - hw_t
formula = quad(lambda t: branch_rate(offset + low + t * (high - low),
               F_MODES[1], SPLIT, 1, T0), 0, 1)[0]
assert abs(counted / formula - 1) < 5e-3   # finite k grid

# Closed thermal averages against quadrature, below, at, above threshold.
for trial in (0.0, 0.03 * EV, F_MODES[1][0], SPLIT):
    numeric = average(trial)
    closed = np.array([closed_average(m, trial) for m in F_MODES])
    assert np.allclose(numeric, closed, rtol=1e-6, atol=0)
before, after = average(0.0), average(SPLIT)
ratios = after.sum(axis=1) / before.sum(axis=1)
for mode, value in zip(F_MODES, ratios):
    assert abs(mode_ratio(mode[0], SPLIT) / value - 1) < 1e-6
assert np.allclose(before[:, 0], before[:, 1], rtol=1e-6)
far = 60 * KB * T0
far_numeric = average(far).sum(axis=1) / before.sum(axis=1)
for mode, value in zip(F_MODES, far_numeric):
    assert abs(large_split_ratio(mode[0], far) / value - 1) < 0.02

# Detailed balance with the reverse process, also for nonparabolic bands.
ALPHA = 0.5 / EV
boltzmann = np.exp(-SPLIT / (KB * T0))
for alpha in (0.0, ALPHA):
    upward = average(SPLIT, alpha=alpha).sum()
    reverse = average(-SPLIT, valleys=2, alpha=alpha).sum()
    assert abs(upward / (2 * boltzmann * reverse) - 1) < 1e-6
reverse = average(-SPLIT, valleys=2).sum()
reverse_flat = average(0.0, valleys=2).sum()
ratio = after.sum() / before.sum()
assert abs(ratio / (boltzmann * reverse / reverse_flat) - 1) < 1e-6
assert ratio > boltzmann and after[:, 0].sum() > after[:, 1].sum()

# Scattering that the splitting leaves in place.
g_rate = average(0.0, modes=G_MODES, valleys=1).sum()
XI_AC, SOUND = 9.0 * EV, 9.0e3
ac_front = 2 * np.pi * XI_AC**2 * KB * T0 / (HBAR * DENSITY * SOUND**2)
ac_top = integrate_energy(lambda e: dos(e) ** 2 * np.exp(-e / (KB * T0)),
                          0.0, KB * T0)
ac_bottom = integrate_energy(lambda e: dos(e) * np.exp(-e / (KB * T0)),
                             0.0, KB * T0)
ac_rate = ac_front * ac_top / ac_bottom
total_before = before.sum() + g_rate + ac_rate
total_after = after.sum() + g_rate + ac_rate
assert total_after / total_before > 10 * ratio


# Neglected effects, each with the example's own numbers.
def fermi_level(carriers, split):
    kt = KB * T0

    def excess(mu):
        def filled_states(e):
            return 2 * dos(e) * (2 * expit((mu * EV - e) / kt)
                                 + 4 * expit((mu * EV - e - split) / kt))
        return integrate_energy(filled_states, 0.0, kt) / carriers - 1
    return EV * brentq(excess, -0.5, 0.3)


CARRIERS = 1e25                        # 1e19 per cm^3
mu_split, mu_flat = fermi_level(CARRIERS, SPLIT), fermi_level(CARRIERS, 0.0)
ratio_deg = (average(SPLIT, fermi=mu_split).sum()
             / average(0.0, fermi=mu_flat).sum())
WIDTH = 10e-9
well = (np.pi * HBAR / WIDTH) ** 2 / (2 * const.m_e)
extra = well * (1 / M_TRANS - 1 / M_LONG)
broadening = HBAR * total_after

print(f"temperature {T0:.0f} K, kT = {KB*T0/MEV:.2f} meV")
print(f"splitting {SPLIT/EV:.2f} eV, splitting/kT = {SPLIT/(KB*T0):.3f}")
print(f"masses long., transv.: {M_LONG}, {M_TRANS} m_e")
print(f"density-of-states mass per valley: {M_DOS:.4f} m_e")
print(f"mass density: {DENSITY/1000:.2f} g/cm^3")
print(f"shear potential {XI_U:.1f} eV; C11, C12 = {C11:.0f}, {C12:.0f} GPa")
print(f"strain in plane, out of plane: {100*strain:.2f}, {100*e_zz:.2f} %")
print(f"k-state count / golden-rule formula: {counted/formula:.4f}")
for i, (hw, coupling) in enumerate(F_MODES):
    print(f"f mode {hw/MEV:.0f} meV, coupling {coupling/COUPLING:.1f}e8 eV/cm")
    print(f"  hw/kT = {hw/(KB*T0):.3f}, phonon number N = {bose(hw,T0):.4f}")
    print(f"  rate unsplit: {before[i].sum():.3e} 1/s")
    print(f"  rate split, absorption: {after[i,0]:.3e} 1/s")
    print(f"  rate split, emission: {after[i,1]:.3e} 1/s")
    print(f"  ratio: {ratios[i]:.3e}; large-splitting limit: "
          f"{large_split_ratio(hw, SPLIT):.3e}")
print(f"total f rate unsplit: {before.sum():.3e} 1/s")
print(f"total f rate split: {after.sum():.3e} 1/s")
print(f"total f ratio: {ratio:.3e}, reduction factor {1/ratio:.0f}")
print(f"absorption share after splitting: "
      f"{100*after[:,0].sum()/after.sum():.1f} %")
print(f"Boltzmann factor exp(-S/kT): {boltzmann:.3e}")
print(f"f ratio / Boltzmann factor: {ratio/boltzmann:.2f}")
print(f"downward rate 4->2, split: {reverse:.3e} 1/s")
print(f"downward rate 4->2, unsplit: {reverse_flat:.3e} 1/s")
print(f"lower-valley population: {100/(1+2*boltzmann):.2f} %")
print(f"f ratio with E^(3/2) weight: {total_ratio(SPLIT, power=1):.3e}")
for s in (0.19, 0.21):
    print(f"f ratio at splitting {s:.2f} eV: {total_ratio(s*EV):.3e}")
print("g modes (meV; 1e8 eV/cm): " + ", ".join(
    f"{h/MEV:.1f}; {c/COUPLING:.1f}" for h, c in G_MODES))
print(f"acoustic potential {XI_AC/EV:.1f} eV, sound {SOUND/1e3:.1f} km/s")
print(f"g-type rate: {g_rate:.3e} 1/s; acoustic rate: {ac_rate:.3e} 1/s")
print(f"f share of all phonon scattering, unsplit: "
      f"{100*before.sum()/total_before:.1f} %")
print(f"all phonon scattering, split/unsplit: {total_after/total_before:.3f}")
print(f"f ratio, nonparabolicity {ALPHA*EV:.1f} 1/eV: "
      f"{total_ratio(SPLIT, alpha=ALPHA):.3e}")
print(f"Fermi level at {CARRIERS/1e6:.0e} cm^-3, split: "
      f"{mu_split/MEV:.1f} meV; unsplit: {mu_flat/MEV:.1f} meV")
print(f"f ratio, degenerate with Pauli blocking: {ratio_deg:.3e}")
print(f"f ratio at 400 K: {total_ratio(SPLIT, temp=400.0):.3e}")
print(f"f ratio, electrons 600 K, lattice 300 K: "
      f"{total_ratio(SPLIT, temp_el=600.0):.3e}")
print(f"extra splitting in {WIDTH*1e9:.0f} nm layer with hard walls: {extra/MEV:.1f} meV, "
      f"f ratio {total_ratio(SPLIT+extra):.3e}")
print(f"sharp edge lowered by lower valley width: {broadening/MEV:.2f} meV, "
      f"f ratio {total_ratio(SPLIT-broadening):.3e}")
print("verified")
```

Printed output:

```
temperature 300 K, kT = 25.85 meV
splitting 0.20 eV, splitting/kT = 7.736
masses long., transv.: 0.92, 0.19 m_e
density-of-states mass per valley: 0.3214 m_e
mass density: 2.33 g/cm^3
shear potential 9.0 eV; C11, C12 = 166, 64 GPa
strain in plane, out of plane: 1.25, -0.97 %
k-state count / golden-rule formula: 1.0002
f mode 19 meV, coupling 0.3e8 eV/cm
  hw/kT = 0.735, phonon number N = 0.9213
  rate unsplit: 7.170e+10 1/s
  rate split, absorption: 6.562e+07 1/s
  rate split, emission: 3.410e+07 1/s
  ratio: 1.391e-03; large-splitting limit: 1.272e-03
f mode 47 meV, coupling 2.0e8 eV/cm
  hw/kT = 1.818, phonon number N = 0.1938
  rate unsplit: 3.361e+11 1/s
  rate split, absorption: 6.838e+08 1/s
  rate split, emission: 1.357e+08 1/s
  ratio: 2.438e-03; large-splitting limit: 2.199e-03
f mode 59 meV, coupling 2.0e8 eV/cm
  hw/kT = 2.282, phonon number N = 0.1137
  rate unsplit: 1.682e+11 1/s
  rate split, absorption: 4.918e+08 1/s
  rate split, emission: 6.474e+07 1/s
  ratio: 3.309e-03; large-splitting limit: 2.958e-03
total f rate unsplit: 5.760e+11 1/s
total f rate split: 1.476e+09 1/s
total f ratio: 2.562e-03, reduction factor 390
absorption share after splitting: 84.1 %
Boltzmann factor exp(-S/kT): 4.367e-04
f ratio / Boltzmann factor: 5.87
downward rate 4->2, split: 1.690e+12 1/s
downward rate 4->2, unsplit: 2.880e+11 1/s
lower-valley population: 99.91 %
f ratio with E^(3/2) weight: 7.787e-03
f ratio at splitting 0.19 eV: 3.675e-03
f ratio at splitting 0.21 eV: 1.784e-03
g modes (meV; 1e8 eV/cm): 12.0; 0.5, 18.5; 0.8, 62.0; 11.0
acoustic potential 9.0 eV, sound 9.0 km/s
g-type rate: 1.351e+12 1/s; acoustic rate: 1.911e+12 1/s
f share of all phonon scattering, unsplit: 15.0 %
all phonon scattering, split/unsplit: 0.850
f ratio, nonparabolicity 0.5 1/eV: 2.897e-03
Fermi level at 1e+19 cm^-3, split: 12.1 meV; unsplit: -22.8 meV
f ratio, degenerate with Pauli blocking: 3.765e-03
f ratio at 400 K: 1.171e-02
f ratio, electrons 600 K, lattice 300 K: 4.526e-02
extra splitting in 10 nm layer with hard walls: 15.7 meV, f ratio 1.450e-03
sharp edge lowered by lower valley width: 2.15 meV, f ratio 2.769e-03
verified
```
